# Projections at Rotated k and Forces from an Irreducible Wedge

**Setting.** A plane-wave calculation with separable norm-conserving pseudopotentials has solved the Bloch states $\psi_{n\mathbf k}$ on an irreducible wedge of a k mesh. We want the projections at the remaining mesh points, and the forces of the full mesh, without further diagonalizations.

The treatment is spinless and non-magnetic. The nonlocal potential is

$$V_{NL}=\sum_{\mathbf R}\sum_{alm}E_{l}\,|\beta^{\mathbf R}_{alm}\rangle\langle\beta^{\mathbf R}_{alm}|,\qquad \beta_{alm}(\mathbf r)=R_l(|\mathbf r-\boldsymbol\tau_a|)\,Y_{lm}(\mathbf r-\boldsymbol\tau_a),$$

where $\mathbf R$ runs over lattice vectors, $\beta_{alm}$ is the home-cell member, and $Y_{lm}$ are real harmonics of the direction of their argument. $R_l$ and $E_l$ depend on the species of the atom. The projection is $P_{alm}[\psi]=\langle\beta_{alm}|\psi\rangle$, integrated over all space, with $\psi$ normalized in one cell.

A space-group operation $g=\{S|\mathbf t\}$ maps $\mathbf r$ to $S\mathbf r+\mathbf t$, with $S$ orthogonal. It sends each atom to one of the same species:

$$S\boldsymbol\tau_a+\mathbf t=\boldsymbol\tau_{g(a)}+\mathbf L_a .\tag{1}$$

The lattice vector $\mathbf L_a$ appears because the image may lie outside the home cell. Functions transform as $(U_g\psi)(\mathbf r)=\psi(S^{-1}(\mathbf r-\mathbf t))$. The group $\mathcal G$ is counted modulo lattice translations and has $|\mathcal G|$ operations.

## (a) What does $U_g$ do to a Bloch state and its coefficients?

**Solution.** Write $\psi_{\mathbf k}(\mathbf r)=\Omega^{-1/2}\sum_{\mathbf G}c(\mathbf q)e^{i\mathbf q\cdot\mathbf r}$, with $\mathbf q=\mathbf k+\mathbf G$ and cell volume $\Omega$. Since $S$ is orthogonal, $\mathbf q\cdot S^{-1}(\mathbf r-\mathbf t)=S\mathbf q\cdot(\mathbf r-\mathbf t)$, so

$$(U_g\psi_{\mathbf k})(\mathbf r)=\Omega^{-1/2}\sum_{\mathbf G}c(\mathbf q)\,e^{-iS\mathbf q\cdot\mathbf t}\,e^{iS\mathbf q\cdot\mathbf r}.$$

The new state has wavevector $S\mathbf k$ and coefficients

$$c'(S\mathbf q)=e^{-iS\mathbf q\cdot\mathbf t}c(\mathbf q).\tag{2}$$

It is an eigenstate with the same energy because $U_g$ commutes with $H$. The kinetic energy is invariant under rotations and translations. The local atomic potentials are spherical and are permuted among equivalent atoms. The projectors of one atom and one $l$ go into orthogonal combinations of those on the image atom, which leaves $\sum_m|\beta_{alm}\rangle\langle\beta_{alm}|$ unchanged in form. A cutoff on $|\mathbf k+\mathbf G|$ preserves the argument in the finite basis, since $|S\mathbf q|=|\mathbf q|$.

## (b) Find the matrices that rotate the real harmonics.

Define $\mathcal D^l(S)$ by $Y_{lm}(S\mathbf u)=\sum_{m'}\mathcal D^l_{mm'}(S)Y_{lm'}(\mathbf u)$.

**Solution.** For $l=0$, $\mathcal D^0=1$. For $l=1$, in the order $x,y,z$, the harmonics are proportional to the components of $\mathbf u$, so $\mathcal D^1=S$.

For $l=2$ and a unit vector $\mathbf u$, write $Y_{2m}(\mathbf u)=\sqrt{15/8\pi}\;\mathbf u^TA_m\mathbf u$, with five traceless symmetric matrices normalized by $\mathrm{Tr}(A_mA_{m'})=\delta_{mm'}$. Then $Y_{2m}(S\mathbf u)$ contains $S^TA_mS$, which is again traceless and symmetric. Expanding it in the $A_{m'}$ gives

$$\mathcal D^2_{mm'}(S)=\mathrm{Tr}\,(S^TA_mS\,A_{m'}).$$

For general $l$ and a proper rotation, the standard Wigner matrix $D^l$ is defined on complex harmonics by $Y^c_{lm}(S^{-1}\mathbf u)=\sum_{m'}D^l_{m'm}(S)Y^c_{lm'}(\mathbf u)$. Replace $S$ by $S^{-1}$ and use unitarity, $D^l_{m'm}(S^{-1})=D^l_{mm'}(S)^*$:

$$Y^c_{lm}(S\mathbf u)=\sum_{m'}D^l_{mm'}(S)^*\,Y^c_{lm'}(\mathbf u).$$

If the real harmonics are $Y=CY^c$ with $C$ unitary, then $Y(S\mathbf u)=CD^{l*}Y^c(\mathbf u)=CD^{l*}C^\dagger Y(\mathbf u)$, and

$$\mathcal D^l=C\,D^{l*}\,C^\dagger .$$

The complex conjugate comes from rotating the argument by $S$ rather than $S^{-1}$. If $S$ is improper, $-S$ is proper, and $Y_{lm}(-\mathbf u)=(-1)^lY_{lm}(\mathbf u)$ gives $\mathcal D^l(S)=(-1)^l\mathcal D^l(-S)$.

## (c) Find the projections of $U_g\psi_{\mathbf k}$ from those of $\psi_{\mathbf k}$.

**Solution.** Put $b=g(a)$. The substitution $\mathbf r\to S\mathbf r+\mathbf t$ has unit Jacobian, so

$$P_{blm}[U_g\psi_{\mathbf k}]=\int\beta_{blm}(S\mathbf r+\mathbf t)\,\psi_{\mathbf k}(\mathbf r)\,d^3r .$$

By (1), $\mathbf t-\boldsymbol\tau_b=\mathbf L_a-S\boldsymbol\tau_a$. The argument of the projector measured from its centre is therefore

$$S\mathbf r+\mathbf t-\boldsymbol\tau_b=S(\mathbf r-\boldsymbol\tau_a+S^{-1}\mathbf L_a).$$

The radial function is unaffected by $S$, and the harmonic produces $\mathcal D^l$:

$$\beta_{blm}(S\mathbf r+\mathbf t)=\sum_{m'}\mathcal D^l_{mm'}(S)\,\beta_{alm'}(\mathbf r+S^{-1}\mathbf L_a).$$

The projector on the right is centred at $\boldsymbol\tau_a-S^{-1}\mathbf L_a$, a periodic image of atom $a$. Shift the integration variable by the lattice vector $S^{-1}\mathbf L_a$ and use Bloch's theorem:

$$\int\beta_{alm'}(\mathbf r)\,\psi_{\mathbf k}(\mathbf r-S^{-1}\mathbf L_a)\,d^3r=e^{-i\mathbf k\cdot S^{-1}\mathbf L_a}P_{alm'}[\psi_{\mathbf k}].$$

Since $\mathbf k\cdot S^{-1}\mathbf L_a=S\mathbf k\cdot\mathbf L_a$,

$$\boxed{P_{g(a)lm}[U_g\psi_{\mathbf k}]=e^{-iS\mathbf k\cdot\mathbf L_a}\sum_{m'}\mathcal D^l_{mm'}(S)\,P_{alm'}[\psi_{\mathbf k}]}\tag{3}$$

At $\mathbf k=0$ every phase is 1, and only the permutation and the rotation remain. For inversion about a single atom at the origin, (3) reduces to the factor $(-1)^l$.

## (d) Where is the fractional translation, and what do folding and time reversal do?

**Solution.** In (3) the translation $\mathbf t$ enters through (1), which fixes both the image atom $g(a)$ and $\mathbf L_a$. Projections may instead be defined without the atomic phase, $p_{alm}=e^{-i\mathbf k\cdot\boldsymbol\tau_a}P_{alm}$. For the rotated state the total exponent is then, by (1),

$$-iS\mathbf k\cdot(\boldsymbol\tau_{g(a)}+\mathbf L_a)=-iS\mathbf k\cdot(S\boldsymbol\tau_a+\mathbf t)=-i\mathbf k\cdot\boldsymbol\tau_a-iS\mathbf k\cdot\mathbf t .$$

The first term turns $P_{alm'}$ into $p_{alm'}$, and hence

$$p'_{g(a)lm}=e^{-iS\mathbf k\cdot\mathbf t}\sum_{m'}\mathcal D^l_{mm'}(S)\,p_{alm'} .$$

The fractional-translation phase is now common to all atoms. The two phase rules belong to different definitions of the projection, and applying both would count the translation twice.

If $S\mathbf k$ is folded to $S\mathbf k+\mathbf K$ by a reciprocal-lattice vector, the Bloch function is the same function and $P$ does not change. The stripped $p$ acquires $e^{-i\mathbf K\cdot\boldsymbol\tau_a}$, which can differ between atoms.

Time reversal takes $\psi_{\mathbf k}$ to $\psi^*_{\mathbf k}$, a state at $-\mathbf k$. Because the projectors are real, its projections are $P^*_{alm}$.

## (e) Follow one state through a screw operation.

Take a model crystal with $a=b=8$ and $c=9$ bohr and four equivalent atoms generated from $(0.15,0.15,0)$. Its eight operations include the screw $(x,y,z)\to(-y+\tfrac12,\,x+\tfrac12,\,z+\tfrac14)$. Each atom carries a Gaussian well and s, p and d projectors; the remaining parameters are in the numerical output. There is no Hartree, exchange-correlation or ion–ion term. Consider the lowest state at $\mathbf k=(\tfrac15,\tfrac25,\tfrac13)$ in reciprocal-lattice units, and atom 2 at $(0.35,0.65,0.25)$.

**Solution.** The screw sends atom 2 to $(-0.15,0.85,0.5)$. Atom 3 is at $(0.85,0.85,0.5)$, so $\mathbf L_2=(-1,0,0)$. The rotated wavevector is $(-\tfrac25,\tfrac15,\tfrac13)$, and the phase is

$$e^{-2\pi i(-2/5)(-1)}=e^{-4\pi i/5}=-0.8090-0.5878i .$$

With the arbitrary overall phase of the state fixed by making the s projection on atom 1 real and positive, the p projections on atom 2 are

$$P_x=0.0470-0.0930i,\quad P_y=-0.1076+0.0661i,\quad P_z=0.2134-0.2124i .$$

Since $\mathcal D^1=S$, the rotated triple is $(-P_y,P_x,P_z)$ times the phase. Its first member is

$$(0.1076-0.0661i)(-0.8090-0.5878i)=-0.1259-0.0098i .$$

The other two are $-0.0927+0.0476i$ and $-0.2975+0.0464i$. Summing the rotated plane waves (2) against the projectors of atom 3 gives the same three numbers. Over all eight operations and all projectors the largest absolute discrepancy is $3\times10^{-16}$, for dimensionless projections of the size shown.

## (f) What can be compared with a separate diagonalization at $S\mathbf k$, and what does omitting $\mathbf L_a$ spoil?

**Solution.** A diagonalization at $S\mathbf k$ returns each nondegenerate state with an arbitrary phase, and each degenerate multiplet with an arbitrary unitary mixing $W$. Likewise, two operations that lead to the same $S\mathbf k$ may produce different members of a multiplet. Individual complex projections are therefore not comparable, although their moduli are for a nondegenerate state. With occupations $f_n$ that depend on energy only, $f_n$ is constant within a multiplet and $PWW^\dagger P^\dagger=PP^\dagger$, so the matrix

$$N_{alm,a'l'm'}(\mathbf k)=\sum_nf_nP_{alm}P^*_{a'l'm'}$$

is independent of the mixing. This requires whole multiplets: a band count that cuts through one destroys the invariance.

By (3), the block of $N(S\mathbf k)$ between atoms $g(a)$ and $g(a')$ is the rotated block between $a$ and $a'$ times $e^{-iS\mathbf k\cdot(\mathbf L_a-\mathbf L_{a'})}$. Separate diagonalizations at the rotated points confirm this with a largest absolute error of $4\times10^{-15}$.

For $a=a'$ the phase cancels. With $\mathbf L_a$ omitted, the same-atom blocks of the lowest state's $PP^\dagger$ under the screw are still correct to $3\times10^{-14}$, while the interatomic blocks are wrong by up to 0.15. For scale, $|P_z|^2$ in part (e) is about 0.09. The nonlocal energy $\sum_{alm}E_lN_{alm,alm}$ uses same-atom blocks, so a correct energy does not show that the phases are correct. Nonzero interatomic blocks of $N$ do depend on them wherever $e^{-iS\mathbf k\cdot(\mathbf L_a-\mathbf L_{a'})}\ne1$, and quantities built from those blocks can then be wrong.

## (g) How does the force from one k point transform?

**Solution.** Plane waves do not move with the atoms, so the Hellmann–Feynman force has no basis-set correction. With $f_n$ including the spin factor 2, the nonlocal force from one k point is

$$\mathbf f^{NL}_a(\mathbf k)=-2\,\mathrm{Re}\sum_{nlm}f_nE_lP^*_{alm}\mathbf Q_{alm},\qquad \mathbf Q_{alm}=\frac{\partial P_{alm}}{\partial\boldsymbol\tau_a}.$$

The projector depends on $\mathbf r-\boldsymbol\tau_a$, so $\partial\beta/\partial\tau_a^i=-\partial_i\beta$. Integration by parts gives $Q^i_{alm}[\psi]=P_{alm}[\partial_i\psi]$. The chain rule, with $(S^{-1})_{ji}=S_{ij}$, gives

$$\partial_i(U_g\psi)=\sum_jS_{ij}\,U_g(\partial_j\psi).$$

Each $\partial_j\psi_{\mathbf k}$ is itself a Bloch function at $\mathbf k$, so (3) applies to it:

$$Q^i_{g(a)lm}[U_g\psi_{\mathbf k}]=e^{-iS\mathbf k\cdot\mathbf L_a}\sum_{jm'}S_{ij}\,\mathcal D^l_{mm'}(S)\,Q^j_{alm'}[\psi_{\mathbf k}].$$

In $P^*\mathbf Q$ the phases cancel. The sum over $m$ removes the rotation matrices, because $\sum_m\mathcal D^l_{mm'}\mathcal D^l_{mm''}=\delta_{m'm''}$. What remains is the factor $S$.

The local force is $\int n_{\mathbf k}(\mathbf r)\nabla v(\mathbf r-\boldsymbol\tau_a)\,d^3r$, where $v$ is the spherical atomic potential and $n_{\mathbf k}$ the periodic density from $\mathbf k$. With $n_{S\mathbf k}(S\mathbf r+\mathbf t)=n_{\mathbf k}(\mathbf r)$, the substitution of part (c) and $\nabla v(S\mathbf u)=S\nabla v(\mathbf u)$ give the same factor; the shift by $\mathbf L_a$ drops out because $n_{\mathbf k}$ is periodic. For the total,

$$\mathbf f_{g(a)}(S\mathbf k)=S\,\mathbf f_a(\mathbf k),\qquad \mathbf f_a(-\mathbf k)=\mathbf f_a(\mathbf k).\tag{4}$$

The second relation holds because time reversal conjugates $P$ and $\mathbf Q$ together and leaves the density unchanged.

## (h) Obtain the full-mesh force from the wedge.

**Solution.** Let the mesh have $N$ points and be invariant under the point group. The star of $\mathbf k$ is the set of distinct points $S\mathbf k$, modulo reciprocal-lattice vectors. Each is reached by the same number of operations, $|\mathcal G|/|\text{star}|$, so

$$\sum_{\mathbf k'\in\text{star}}\mathbf f_b(\mathbf k')=\frac{|\text{star}|}{|\mathcal G|}\sum_g\mathbf f_b(S\mathbf k)=\frac{|\text{star}|}{|\mathcal G|}\sum_gS\,\mathbf f_{g^{-1}(b)}(\mathbf k).$$

The last step is (4) with $a=g^{-1}(b)$. Divide by $N$, sum over stars, and define the raw wedge force $\mathbf F^w_a=\sum_{\mathbf k\in\text{wedge}}w_{\mathbf k}\mathbf f_a(\mathbf k)$ with $w_{\mathbf k}=|\text{star}|/N$:

$$\boxed{\mathbf F_b=\frac1{|\mathcal G|}\sum_{g\in\mathcal G}S\,\mathbf F^w_{g^{-1}(b)}}\tag{5}$$

If time reversal also reduces the mesh, the averaging group has $2|\mathcal G|$ elements. Each $\mathbf f_b(-S\mathbf k)$ equals $\mathbf f_b(S\mathbf k)$, so the doubled sum cancels the doubled denominator and (5) is unchanged, with $|\text{star}|$ now the size of the merged star.

If the mesh is not invariant, its points do not fill complete stars. Equation (5) still returns forces with the crystal's symmetry, but in general they are not the average over that mesh. Symmetric output is therefore no evidence of a correct reduction.

## (i) Apply the result to the model crystal.

**Solution.** A $5\times5\times3$ mesh has 75 points. The eight operations reduce them to 13, and time reversal merges two stars of eight into one of sixteen, leaving 12. The raw wedge forces depend on which point represents each star; only their symmetrized average does not. With each star represented by its first point in lexicographic order of the mesh indices, they are, in millihartree/bohr,

| atom | $x$ | $y$ | $z$ |
|---|---|---|---|
| 1 | 79.6 | 81.5 | 25.0 |
| 2 | −72.3 | 71.9 | −7.8 |
| 3 | −80.4 | −78.5 | 12.1 |
| 4 | 73.1 | −75.0 | −29.4 |

They sum to zero within rounding. In this model a rigid shift of all atoms leaves the eigenvalues at each k unchanged, so the net force vanishes point by point. A zero net force thus says nothing about whether symmetrization has been done.

Atom 1 lies on the twofold axis $M:(x,y,z)\to(y,x,-z)$, so its true force must be along $(1,1,0)$; the raw $z$ component of 25.0 violates this. Let $S_a$ be the power of the screw rotation that takes atom 1 to atom $a$. Two operations bring atom $a$ back to atom 1, with rotations $S_a^{-1}$ and $MS_a^{-1}$. For $\mathbf v=S_a^{-1}\mathbf F^w_a$,

$$\mathbf v+M\mathbf v=(v_x+v_y)(1,1,0),\qquad v_x+v_y=\mathbf e_a\cdot\mathbf F^w_a,\quad \mathbf e_a=S_a(1,1,0).$$

The vectors $\mathbf e_1,\dots,\mathbf e_4$ are $(1,1,0)$, $(-1,1,0)$, $(-1,-1,0)$ and $(1,-1,0)$. Equation (5) then gives

$$F_{1x}=F_{1y}=\tfrac18(161.1+144.2+158.9+148.1)=76.5,\qquad F_{1z}=0 .$$

The force on atom 1 has magnitude 108.2 millihartree/bohr, or 5.56 eV/Å, at the model's cutoff of 3.5 hartree; a cutoff of 5 hartree moves the component 76.5 to 77.0. The average over all 75 separately diagonalized points agrees with the symmetrized wedge to $2\times10^{-16}$ hartree/bohr.

A check that does not use the force expressions is the derivative of the grand potential

$$\Phi=-\frac{2k_BT}{N}\sum_{n\mathbf k}\ln\!\left[1+e^{-(\varepsilon_{n\mathbf k}-\mu)/k_BT}\right]$$

at fixed $\mu$, for which $d\Phi=N^{-1}\sum f_n\,d\varepsilon_{n\mathbf k}$. Moving atom 1 along $x$ and taking a central difference gives $-\partial\Phi/\partial\tau_1^x=76.5$ millihartree/bohr. The sum is taken over the full mesh, because the displacement breaks the space-group symmetry that defined the wedge.

## (j) What happens if $g(b)$ replaces $g^{-1}(b)$, and what changes in a self-consistent calculation?

**Solution.** Apply the mistaken formula to forces that are already correct, so that $\mathbf F_{g(b)}=S\mathbf F_b$:

$$\frac1{|\mathcal G|}\sum_gS\,\mathbf F_{g(b)}=\frac1{|\mathcal G|}\sum_gS^2\,\mathbf F_b .$$

Equation (5) would return $\mathbf F_b$. Here six of the eight operations have $S^2=1$, and the two fourfold rotations have $S^2$ equal to a half-turn about $z$, which reverses an in-plane force. The result is $(6-2)/8=\tfrac12$ of the true force. The computed value is 38.3 instead of 76.5 millihartree/bohr, along the allowed direction because the input was already symmetric. Applied to the raw forces of part (i), the mistaken formula gives $(39.8,\,40.2,\,0)$ on atom 1 and $(-36.5,\,36.5,\,0)$ on atom 2, so its output is in general not symmetric. Relabelling $g\to g^{-1}$ turns the mistaken sum into $|\mathcal G|^{-1}\sum_gS^{-1}\mathbf F_{g^{-1}(b)}$, so the mistake amounts to using $S^{-1}$ in place of $S$ in (5). In a group where every $S^2=1$ the two formulas coincide for any input, and the replacement does no harm.

In a self-consistent calculation the wedge density $n^w$ must first be symmetrized,

$$n(\mathbf r)=\frac1{|\mathcal G|}\sum_gn^w\big(S^{-1}(\mathbf r-\mathbf t)\big),$$

before the Hartree and exchange-correlation potentials are built. Otherwise $H$ in general loses the symmetry used in part (a). The local and nonlocal forces then follow (5). The ion–ion force depends on the atomic positions alone and is already symmetric, as is a core-correction force evaluated with the symmetric exchange-correlation potential. Each is added once, without k-point weights.

## Computed results

```
cell edges a, b, c (bohr): [8. 8. 9.]
cutoff (hartree): 3.5  kT (hartree): 0.01  electrons per cell: 16.0
local well depth (hartree), width (bohr): 1.2 1.2
projector energies s, p, d (hartree): [ 0.8 -0.5  0.3]
projector widths s, p, d (bohr): [0.8 0.9 1. ]
operations in the group: 8
atom 1 position (cell fractions): +0.15 +0.15 +0.00  screw sends it to atom 2, L = [0 0 0]
atom 2 position (cell fractions): +0.35 +0.65 +0.25  screw sends it to atom 3, L = [-1  0  0]
atom 3 position (cell fractions): +0.85 +0.85 +0.50  screw sends it to atom 4, L = [-1  1  0]
atom 4 position (cell fractions): +0.65 +0.35 +0.75  screw sends it to atom 1, L = [0 1 1]
mesh: [5 5 3]  points: 75  wedge points: 12  without time reversal: 13
wedge star sizes: [1, 2, 4, 8, 4, 8, 4, 8, 8, 16, 4, 8]
plane waves at general k: 177
chemical potential (hartree): 0.053743
screw rotation matrix, d block, order xy yz z2 xz x2-y2:
    -1 +0 +0 +0 +0
    +0 +0 +0 +1 +0
    +0 +0 +1 +0 +0
    +0 -1 +0 +0 +0
    +0 +0 +0 +0 -1
general k (reciprocal fractions): +0.2000 +0.4000 +0.3333  rotated: -0.4000 +0.2000 +0.3333
lowest energy at general k (hartree): -0.204332
lattice phase for atom 2 -> 3: -0.80902-0.58779i
p projections x y z, atom 2, at k:   +0.04703-0.09295i  -0.10757+0.06610i  +0.21336-0.21239i
atom 3 at rotated k, from formula:   -0.12588-0.00976i  -0.09268+0.04756i  -0.29745+0.04642i
atom 3 at rotated k, plane-wave sum: -0.12588-0.00976i  -0.09268+0.04756i  -0.29745+0.04642i
largest error, rotated state: 3.0e-16
largest error, separate diagonalizations: 3.9e-15
lattice phase omitted: same-atom error 3.0e-14, interatomic error 0.1511
forces in millihartree/bohr, components x y z
atom 1 raw wedge: +79.5639 +81.4992 +25.0474   symmetrized: +76.5244 +76.5244 -0.0000
atom 2 raw wedge: -72.2514 +71.9296 -7.7929   symmetrized: -76.5244 +76.5244 +0.0000
atom 3 raw wedge: -80.4174 -78.4670 +12.1021   symmetrized: -76.5244 -76.5244 +0.0000
atom 4 raw wedge: +73.1050 -74.9619 -29.3566   symmetrized: +76.5244 -76.5244 -0.0000
atom 1 full mesh: +76.5244 +76.5244 +0.0000
atom 1 with inverse permutation mistaken: +38.2622 +38.2622 -0.0000
atom 1 x force by finite difference: +76.5244
largest wedge-to-full difference after symmetrizing (hartree/bohr): 1.9e-16
atom 1 force magnitude: 108.2219 millihartree/bohr = 5.56499 eV/angstrom
```
